# Exchange energy density far from a finite system and Becke's 1988 functional: a program that tests the result

```python
"""
Result under test (Hartree atomic units):
  the conventional exchange energy density of a finite one-determinant system,
      e_x(r) = -1/2 sum_spin integral |gamma(r,r')|^2 / |r-r'| dr',
  tends to -rho(r)/(2r). For exponentially decaying densities this requires a
  gradient correction -rho_s^(4/3) g(x) with g -> x/(6 ln x) at large x.
Symbols: rho_s = density of one spin, x = |grad rho_s| / rho_s^(4/3),
  hole = |gamma(r,r')|^2 / rho_s(r), a = decay constant of rho_s,
  B88: g = beta x^2 / (1 + 6 beta x arcsinh x), added to the LDA exchange.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre
from pyscf import gto
from pyscf.dft import libxc

mp.mp.dps = 30
BETA = 0.0042
C_LDA = 1.5 * (3 / (4 * np.pi)) ** (1 / 3)


def b88_per_electron(rho_s, grad, asinh, beta=BETA, factor=6, lda=C_LDA):
    """B88 exchange energy density divided by the density."""
    x = grad / rho_s ** (4 / 3)
    g = beta * x**2 / (1 + factor * beta * x * asinh(x))
    return -rho_s ** (1 / 3) * (lda + g)


# ---------- Model: same-spin electrons in hydrogenic 1s and 2p_z, charge 2 ----
def orbital_1s(x, y, z):
    return np.sqrt(8 / np.pi) * np.exp(-2 * np.sqrt(x*x + y*y + z*z))


def orbital_2pz(x, y, z):
    return np.sqrt(1 / np.pi) * z * np.exp(-np.sqrt(x*x + y*y + z*z))


node, weight = np.polynomial.legendre.leggauss(100)
radial, radial_w = 15 * (node + 1), 15 * weight
cos_t, cos_w = np.polynomial.legendre.leggauss(32)
angle = (np.arange(32) + 0.5) * 2 * np.pi / 32
RR, CT, PH = np.meshgrid(radial, cos_t, angle, indexing="ij")
ST = np.sqrt(1 - CT**2)
X, Y, Zc = RR * ST * np.cos(PH), RR * ST * np.sin(PH), RR * CT
volume = (radial_w * radial**2)[:, None, None] * cos_w[None, :, None]
volume = volume * (2 * np.pi / 32) * np.ones_like(RR)
P1, P2 = orbital_1s(X, Y, Zc), orbital_2pz(X, Y, Zc)


def hole_integrals(point, occupation=1.0):
    """Hole charge, r times hole potential, and the bound on its error."""
    q1, q2 = orbital_1s(*point), orbital_2pz(*point)
    gamma = q1 * P1 + occupation * q2 * P2
    hole = gamma**2 / (q1**2 + occupation * q2**2)
    rho = P1**2 + occupation * P2**2
    if occupation == 1.0:
        assert np.all(hole <= rho * (1 + 1e-10) + 1e-290)
    distance = np.sqrt((X-point[0])**2 + (Y-point[1])**2 + (Zc-point[2])**2)
    far = np.sqrt(sum(c * c for c in point))
    return (np.sum(volume * hole), far * np.sum(volume * hole / distance),
            np.sum(volume * rho * RR / distance))


print("MODEL: same-spin 1s and 2p_z, nuclear charge 2")
print("ratio = (e_x/rho)/(-1/(2r)); bound = limit on |ratio-1|")
for R in (10.0, 20.0, 40.0, 80.0):
    n_axis, ratio_axis, bound_axis = hole_integrals((0.0, 0.0, R))
    n_plane, ratio_plane, bound_plane = hole_integrals((R, 0.0, 0.0))
    assert abs(n_axis - 1) < 1e-8 and abs(n_plane - 1) < 1e-8
    assert abs(ratio_axis - 1) <= bound_axis
    assert abs(ratio_plane - 1) <= bound_plane
    # leading axial correction: quadrupole moment 3 of the 2p_z density
    assert abs((ratio_axis - 1) * R**2 - 3) < 0.02
    print(f"r={R:3.0f} bohr: axis {ratio_axis:.6f} (bound {bound_axis:.4f}),"
          f" nodal plane {ratio_plane:.6f} (bound {bound_plane:.4f})")
assert abs(ratio_axis - 1) < 1e-3 and abs(ratio_plane - 1) < 1e-6
assert bound_axis < 0.05 and bound_plane < 0.05
n_half, ratio_half, _ = hole_integrals((0.0, 0.0, 80.0), occupation=0.5)
assert abs(n_half - 0.5) < 1e-6 and abs(ratio_half - 0.5) < 1e-3
print(f"2p_z occupation 0.5, axis, r=80 bohr: hole charge {n_half:.6f},"
      f" ratio {ratio_half:.6f}")

# ---------- Large-gradient form on model tails --------------------------------
print("B88 TAILS: ratio of energy per electron to -1/(2r)")
r_far = mp.mpf(10000)


def exponential_ratio(a, **options):
    rho = mp.exp(-a * r_far)
    return float(-2 * r_far * b88_per_electron(rho, a*rho, mp.asinh, **options))


for a in (1, 2, 5):
    value = exponential_ratio(a)
    assert abs(value - 1) < 2e-3
    print(f"exp(-a r), a={a} bohr^-1, r=10000 bohr: {value:.6f}")
ratio_factor5 = exponential_ratio(2, factor=5)
ratio_beta10 = exponential_ratio(2, beta=10 * BETA)
assert abs(ratio_factor5 - 6 / 5) < 2e-3
assert abs(ratio_beta10 - exponential_ratio(2)) < 1e-8
print(f"a=2, factor 6 replaced by 5: {ratio_factor5:.6f}")
print(f"a=2, beta ten times larger: {ratio_beta10:.6f}")
r_gauss = mp.mpf(200)
rho_gauss = mp.exp(-r_gauss**2)
ratio_gauss = float(-2 * r_gauss * b88_per_electron(
    rho_gauss, 2 * r_gauss * rho_gauss, mp.asinh))
assert abs(ratio_gauss - 2) < 5e-3
print(f"Gaussian exp(-r^2), r=200 bohr: {ratio_gauss:.6f}")

# Functional derivative of the full B88 functional for exp(-a r)
r_s, a_s, n_s, p_s = sp.symbols("r a n p", positive=True)
integrand = n_s * b88_per_electron(n_s, p_s, sp.asinh)
on_tail = {n_s: sp.exp(-a_s * r_s), p_s: a_s * sp.exp(-a_s * r_s)}
flux = sp.diff(integrand, p_s).subs(on_tail)
potential = (sp.diff(integrand, n_s).subs(on_tail)
             + sp.diff(r_s**2 * flux, r_s) / r_s**2)
potential_at = sp.lambdify((r_s, a_s), potential, "mpmath")
for a in (1, 3):
    scaled = float(a * r_far**2 * potential_at(r_far, mp.mpf(a)))
    assert abs(scaled + 2.5) < 0.01
    print(f"B88 potential times a r^2, a={a}, r=10000 bohr: {scaled:.5f}")

# ---------- Helium: restricted Hartree-Fock in a Laguerre basis ---------------
LAM, NBAS = 2.5, 30
t = np.linspace(1e-5, np.sqrt(40.0), 4001)
r = t**2
jac = 2 * t
basis_over_r, basis_slope = [], []
for n in range(NBAS):
    norm = np.sqrt((2 * LAM) ** 3 / ((n + 1) * (n + 2)))
    lag = eval_genlaguerre(n, 2, 2 * LAM * r)
    lag_low = eval_genlaguerre(n - 1, 3, 2 * LAM * r) if n > 0 else 0 * r
    basis_over_r.append(norm * np.exp(-LAM * r) * lag)
    basis_slope.append(norm * np.exp(-LAM * r)
                       * ((1 - LAM * r) * lag - 2 * LAM * r * lag_low))
G, D = np.array(basis_over_r), np.array(basis_slope)
F = G * r
quad = simpson(np.eye(len(t)), x=t, axis=1) * jac
overlap = (F * quad) @ F.T
assert np.max(np.abs(overlap - np.eye(NBAS))) < 1e-7
core = 0.5 * (D * quad) @ D.T - 2 * (F * quad) @ G.T
core = 0.5 * (core + core.T)


def orbital_potential(u, u_over_r):
    """Coulomb potential of the charge density of one s orbital."""
    inner = CubicSpline(t, u**2 * jac).antiderivative()(t)
    outer = CubicSpline(t, u * u_over_r * jac).antiderivative()(t)
    return inner / r + outer[-1] - outer


coef = eigh(core, overlap)[1][:, 0]
eps_old = 0.0
for cycle in range(200):
    V = orbital_potential(coef @ F, coef @ G)
    fock = core + (F * (quad * V)) @ F.T
    levels, vectors = eigh(fock, overlap)
    coef, eps = vectors[:, 0], levels[0]
    if abs(eps - eps_old) < 1e-12:
        break
    eps_old = eps
assert abs(eps - eps_old) < 1e-10
coef = coef * np.sign((coef @ G)[0])
u, u_over_r, slope = coef @ F, coef @ G, coef @ D
V = orbital_potential(u, u_over_r)
coulomb = np.sum(quad * u**2 * V)
energy = 2 * coef @ core @ coef + coulomb
exchange_hf = -coulomb

# Independent Gaussian-basis Hartree-Fock
exponents = 0.08 * 2.2 ** np.arange(16)
mol = gto.M(atom="He 0 0 0", verbose=0,
            basis={"He": [[0, [float(e), 1.0]] for e in exponents]})
S = mol.intor("int1e_ovlp")
H = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
eri = mol.intor("int2e").reshape((len(S),) * 4)
c = eigh(H, S)[1][:, 0]
for cycle in range(60):
    J = np.einsum("ijkl,k,l->ij", eri, c, c)
    c = eigh(H + J, S)[1][:, 0]
J = np.einsum("ijkl,k,l->ij", eri, c, c)
energy_gauss = 2 * c @ H @ c + c @ J @ c
assert abs(energy - energy_gauss) < 3e-5
assert abs(exchange_hf + c @ J @ c) < 1e-4

rho_s = np.maximum(u_over_r**2 / (4 * np.pi), 1e-60)
grad = np.abs(2 * u_over_r * (slope - u_over_r) / r) / (4 * np.pi)
b88_grid = b88_per_electron(rho_s, grad, np.arcsinh)
pick = (r > 0.1) & (r < 5)
zero = np.zeros(pick.sum())
reference = libxc.eval_xc("B88,", np.array(
    [2 * rho_s[pick], 2 * grad[pick], zero, zero]), spin=0)[0]
assert np.allclose(b88_grid[pick], reference, rtol=1e-5, atol=0)
exchange_b88 = 2 * np.sum(quad * u**2 * b88_grid)
exchange_lda = -2 * np.sum(quad * u**2 * C_LDA * rho_s ** (1 / 3))
assert abs(exchange_b88 - exchange_hf) < 0.1 * abs(exchange_lda - exchange_hf)

zeta = np.sqrt(-2 * eps)
to_ev = physical_constants["Hartree energy in eV"][0]
print("HELIUM: restricted Hartree-Fock")
print(f"total energy: {energy:.6f} hartree")
print(f"total energy, Gaussian-basis check: {energy_gauss:.6f} hartree")
print(f"orbital energy: {eps:.6f} hartree")
print(f"density decay constant a = 2 sqrt(-2 eps): {2*zeta:.5f} bohr^-1")
print(f"exchange energy, Hartree-Fock: {exchange_hf:.5f} hartree"
      f" = {exchange_hf*to_ev:.3f} eV")
print(f"exchange energy, LDA: {exchange_lda:.5f} hartree")
print(f"exchange energy, B88 with beta={BETA}: {exchange_b88:.5f} hartree")

# Outside the charge cloud the orbital sees a net charge 1: Whittaker function
u_spline = CubicSpline(r, u)
match = 7.0


def whittaker(s):
    return mp.whitw(1 / mp.mpf(zeta), mp.mpf(1) / 2, 2 * mp.mpf(zeta) * s)


scale = mp.mpf(float(u_spline(match))) / whittaker(mp.mpf(match))
assert abs(float(scale * whittaker(mp.mpf(9)) / float(u_spline(9.0))) - 1) < 1e-3

print("He exchange energy per electron (hartree); ratio = B88/(-1/(2r))")
for R in (1.0, 2.0, 5.0):
    hf_value = -0.5 * float(CubicSpline(r, V)(R))
    b88_value = float(np.interp(R, r, b88_grid))
    print(f"r={R:.0f} bohr: HF {hf_value:.5f}, B88 {b88_value:.5f},"
          f" -1/(2r) {-0.5/R:.5f}, ratio {-2*R*b88_value:.4f}")
assert abs(-2 * 5.0 * hf_value - 1) < 1e-4
tail_ratios = []
for R in (10, 20, 40, 100, 1000, 10000):
    R = mp.mpf(R)
    density = (scale * whittaker(R) / R) ** 2 / (4 * mp.pi)
    log_slope = -2 * mp.diff(lambda s: mp.log(whittaker(s) / s), R)
    x_value = log_slope * density ** (-mp.mpf(1) / 3)
    b88_value = b88_per_electron(density, log_slope * density, mp.asinh)
    ratio = float(-2 * R * b88_value)
    closed_form = float(R * log_slope / (3 * mp.log(2 * x_value)))
    if R >= 40:
        assert abs(ratio / closed_form - 1) < 1e-6
    tail_ratios.append(ratio)
    print(f"r={int(R)} bohr: ln x {float(mp.log(x_value)):.3f},"
          f" B88 {float(b88_value):.4e}, -1/(2r) {float(-0.5/R):.4e},"
          f" ratio {ratio:.5f}")
assert abs(tail_ratios[-1] - 1) < 2e-3
assert abs(tail_ratios[-1] - 1) < abs(tail_ratios[-2] - 1) < abs(tail_ratios[-3] - 1)

print("all assertions hold")
```

Running it gives:

```
MODEL: same-spin 1s and 2p_z, nuclear charge 2
ratio = (e_x/rho)/(-1/(2r)); bound = limit on |ratio-1|
r= 10 bohr: axis 1.029998 (bound 0.3355), nodal plane 1.000000 (bound 0.3198)
r= 20 bohr: axis 1.007500 (bound 0.1638), nodal plane 1.000000 (bound 0.1618)
r= 40 bohr: axis 1.001875 (bound 0.0814), nodal plane 1.000000 (bound 0.0812)
r= 80 bohr: axis 1.000469 (bound 0.0406), nodal plane 1.000000 (bound 0.0406)
2p_z occupation 0.5, axis, r=80 bohr: hole charge 0.500000, ratio 0.500234
B88 TAILS: ratio of energy per electron to -1/(2r)
exp(-a r), a=1 bohr^-1, r=10000 bohr: 0.999792
exp(-a r), a=2 bohr^-1, r=10000 bohr: 0.999792
exp(-a r), a=5 bohr^-1, r=10000 bohr: 0.999862
a=2, factor 6 replaced by 5: 1.199751
a=2, beta ten times larger: 0.999792
Gaussian exp(-r^2), r=200 bohr: 1.998998
B88 potential times a r^2, a=1, r=10000 bohr: -2.49917
B88 potential times a r^2, a=3, r=10000 bohr: -2.49928
HELIUM: restricted Hartree-Fock
total energy: -2.861680 hartree
total energy, Gaussian-basis check: -2.861679 hartree
orbital energy: -0.917956 hartree
density decay constant a = 2 sqrt(-2 eps): 2.70992 bohr^-1
exchange energy, Hartree-Fock: -1.02577 hartree = -27.913 eV
exchange energy, LDA: -0.88405 hartree
exchange energy, B88 with beta=0.0042: -1.02546 hartree
He exchange energy per electron (hartree); ratio = B88/(-1/(2r))
r=1 bohr: HF -0.44694, B88 -0.41603, -1/(2r) -0.50000, ratio 0.8321
r=2 bohr: HF -0.24785, B88 -0.21125, -1/(2r) -0.25000, ratio 0.8450
r=5 bohr: HF -0.10000, B88 -0.07637, -1/(2r) -0.10000, ratio 0.7637
r=10 bohr: ln x 10.580, B88 -4.0920e-02, -1/(2r) -5.0000e-02, ratio 0.81841
r=20 bohr: ln x 19.727, B88 -2.2335e-02, -1/(2r) -2.5000e-02, ratio 0.89339
r=40 bohr: ln x 37.910, B88 -1.1757e-02, -1/(2r) -1.2500e-02, ratio 0.94054
r=100 bohr: ln x 92.266, B88 -4.8680e-03, -1/(2r) -5.0000e-03, ratio 0.97360
r=1000 bohr: ln x 905.642, B88 -4.9842e-04, -1/(2r) -5.0000e-04, ratio 0.99685
r=10000 bohr: ln x 9035.792, B88 -4.9982e-05, -1/(2r) -5.0000e-05, ratio 0.99964
all assertions hold
```
